# Focal length of the thermal lens in a pumped rod

## Setting and result

A model rod stands in for a side-pumped Nd:YAG rod. It has radius $R$, length $L$, cross-section $A=\pi R^2$ and flat end faces in surroundings of index 1. The beam runs along the axis $z$; $r$ is the distance from the axis.

Conventions:

- $k$ is the thermal conductivity and $\beta=dn/dT>0$; both are constant and isotropic.
- $P_h$ is heat, not pump light.
- The heating per volume is $q(r,z)=Q(r)\,g(z)$ with $\int_0^L g\,dz=1$. Thus $Q(r)$ is the heating per area, summed along the rod.
- $\Theta(r)=\int_0^L T\,dz$ is the temperature summed along the rod.
- $f>0$ means a converging lens.

Two heating profiles are treated:

$$Q_U=\frac{P_h}{A}\quad(r<R),\qquad Q_G=\frac{2P_h}{\pi w^2}\,e^{-2r^2/w^2}.$$

In the Gaussian case $P_h$ is the integral of $Q_G$ over the whole plane. The results are

$$f_U=\frac{2kA}{P_h\,\beta},\qquad f_G=\frac{\pi k w^2}{P_h\,\beta},$$

the second for rays near the axis.

## Route 1: heat balance and equal optical paths

**Temperature.** Let heat flow radially. In the steady state, the heat released inside radius $r$ crosses the cylinder of that radius. Summed along $z$:

$$-2\pi r k\,\frac{d\Theta}{dr}=\int_0^r Q(s)\,2\pi s\,ds .$$

*Uniform heating.* The right side is $P_h r^2/R^2$, so

$$\frac{d\Theta}{dr}=-\frac{P_h\,r}{2kA},\qquad \Theta(r)=\Theta(0)-\frac{P_h\,r^2}{4kA}.$$

The profile is a parabola across the whole rod.

*Gaussian heating.* The right side is $P_h(1-e^{-2r^2/w^2})$, so

$$\frac{d\Theta}{dr}=-\frac{P_h}{2\pi k r}\left(1-e^{-2r^2/w^2}\right)=-\frac{P_h\,r}{\pi k w^2}\left(1-\frac{r^2}{w^2}+\dots\right).$$

Integration gives, to order $r^2$,

$$\Theta(r)=\Theta(0)-\frac{P_h\,r^2}{2\pi k w^2}.$$

**Optical path.** A ray crossing at fixed $r$ has the optical path $S(r)=\int_0^L n\,dz$. Since $n$ is linear in $T$,

$$S(r)-S(0)=\beta\,[\Theta(r)-\Theta(0)].$$

**Focus.** Let a plane wave enter. From the exit face to an axial point at distance $f$, the path is $\sqrt{f^2+r^2}=f+r^2/(2f)$ to order $r^2$. The point is a focus if the total path does not depend on $r$:

$$S(r)+\frac{r^2}{2f}=S(0).$$

Insert the two profiles:

$$\frac{1}{2f_U}=\frac{\beta P_h}{4kA},\qquad \frac{1}{2f_G}=\frac{\beta P_h}{2\pi k w^2}.$$

These are the stated results.

## Route 2: Bessel waves and ray deflection

**Equation for the summed temperature.** Now allow axial conduction, but let no heat cross the end faces. Integrate the steady heat equation over $z$:

$$\frac{k}{r}\frac{d}{dr}\left(r\frac{d\Theta}{dr}\right)+k\left[\frac{\partial T}{\partial z}\right]_0^L+Q(r)=0 .$$

The bracket vanishes at insulated faces. With $G=d\Theta/dr$,

$$\frac1r\frac{d}{dr}(rG)=-\frac{Q}{k}.$$

**Expansion.** Write the heating as a sum of Bessel waves:

$$Q(r)=\frac1{2\pi}\int_0^\infty \hat Q(\kappa)\,J_0(\kappa r)\,\kappa\,d\kappa,\qquad \hat Q(\kappa)=2\pi\int_0^\infty Q(r)\,J_0(\kappa r)\,r\,dr .$$

For the uniform case set $Q=0$ outside the rod; for the Gaussian case continue the Gaussian. Neither choice changes the equation inside the rod. Because

$$\frac1r\frac{d}{dr}\left[rJ_1(\kappa r)\right]=\kappa J_0(\kappa r),$$

a solution is

$$G(r)=-\frac{1}{2\pi k}\int_0^\infty \hat Q(\kappa)\,J_1(\kappa r)\,d\kappa .$$

Two solutions differ by $D$ with $(rD)'=0$, so $rD$ is constant. Both are finite on the axis, so this constant is zero. The cooling at $r=R$, if axisymmetric, therefore shifts $\Theta$ by a constant and leaves $G$ unchanged.

*Uniform heating.* The transform is $\hat Q=2P_hJ_1(\kappa R)/(\kappa R)$. The Weber–Schafheitlin integral

$$\int_0^\infty \frac{J_1(\kappa R)J_1(\kappa r)}{\kappa}\,d\kappa=\frac{r}{2R}\qquad(0<r<R)$$

gives

$$G=-\frac{P_h}{\pi kR}\,\frac{r}{2R}=-\frac{P_h\,r}{2kA}.$$

*Gaussian heating.* The transform is $\hat Q=P_h\,e^{-\kappa^2w^2/8}$. Near the axis use $J_1(\kappa r)=\kappa r/2$, whose error is at most $(\kappa r)^3/16$. The Gaussian factor keeps the integrated error of order $r^3$. Hence, to first order in $r$,

$$G=-\frac{P_h\,r}{4\pi k}\int_0^\infty \kappa\,e^{-\kappa^2w^2/8}\,d\kappa=-\frac{P_h\,r}{4\pi k}\,\frac{4}{w^2}=-\frac{P_h\,r}{\pi k w^2}.$$

**Deflection.** For small slopes, the ray equation is

$$\frac{dp}{dz}=\frac{\partial n}{\partial r},\qquad p=n\,\frac{dr}{dz}.$$

A ray enters parallel to the axis, so $p=0$ at $z=0$. Hold its height fixed inside the rod:

$$p(L)=\int_0^L\beta\,\frac{\partial T}{\partial r}\,dz=\beta\,G(r).$$

Snell's law at the flat exit face conserves $p$ for small angles. In index 1, $p$ equals the slope of the ray. A lens gives the slope $-r/f$, so

$$f=-\frac{r}{\beta\,G(r)} .$$

Inserting the two forms of $G$ gives $f_U=2kA/(P_h\beta)$ and $f_G=\pi kw^2/(P_h\beta)$ again.

## Consequences

**Absorption along the rod.** For $g\propto e^{-z/\ell}$, normalised over $L$, the length $\ell$ drops out at fixed $P_h$. A transverse absorption length acts through $Q(r)$, which is prescribed here.

**Rod radius.** At fixed $P_h$ and $w$, $f_G$ does not contain $R$. The heat released inside the rod is $P_{in}=P_h(1-e^{-2R^2/w^2})$. In terms of it,

$$f_G=\frac{\pi k w^2}{P_{in}\,\beta}\left(1-e^{-2R^2/w^2}\right).$$

At fixed $P_{in}$ the radius does enter, and $w\to\infty$ recovers $2kA/(P_{in}\beta)$.

**Aberration.** With the full Gaussian gradient, a ray at height $r$ crosses the axis at

$$f(r)=f_G\,\frac{2r^2/w^2}{1-e^{-2r^2/w^2}} .$$

At $r=w/2$ this is 1.27 times $f_G$.

**Numbers for the model rod.** All inputs are assumed: $k$ = 10 W/(m K), $\beta$ = 10⁻⁵ K⁻¹, $R$ = 2 mm, $L$ = 50 mm, $w$ = 1 mm and $P_h$ = 10 W.

| Heating | Focal length |
|---|---|
| Uniform | 2.51 m |
| Gaussian, near the axis | 0.314 m |

For heating uniform in $r$ and $z$, the axis is hotter than the edge by $P_h/(4\pi kL)$ = 1.59 K. In the Gaussian case the fraction of $P_h$ that falls outside the rod is 3.35 × 10⁻⁴.

**Finite length.** Let the heating be uniform in $z$, and let the ray height change inside the rod. Near the axis, with $n$ replaced by a constant $n_0$ in $p$,

$$\frac{dr}{dz}=\frac{p}{n_0},\qquad \frac{dp}{dz}=-\frac{r}{fL}.$$

A ray entering parallel at $r_0$ follows $r=r_0\cos\gamma z$ with $\gamma^2=1/(n_0fL)$. It leaves with $p=-n_0\gamma r_0\sin\gamma L$. The focal length, measured from the principal plane, becomes

$$f_L=\frac{1}{n_0\gamma\sin\gamma L}=f\,\frac{\gamma L}{\sin\gamma L},$$

which tends to $f$ as $\gamma L\to0$. With an assumed $n_0$ = 1.8, the ratio $f_L/f$ is 1.0018 for uniform and 1.0149 for Gaussian heating.

## What each route assumes

**Both routes**

- Steady state, axisymmetric heating and cooling, constant $k$ and $\beta$.
- The index changes through $\beta$ alone: stress-induced index changes and bulging of the end faces are set to zero.
- The ray height is fixed inside the rod, which corresponds to $\gamma L\to0$ for axially uniform heating.
- Rays make small angles with the axis. The Gaussian result also takes $r\ll w$.

**Route 1**

- Heat flows radially at every $z$; axial flow is left out of the balance.
- The focus is defined by equal optical paths from a plane input wave.

**Route 2**

- Axial flow is allowed, but the end faces are insulated. The same $f$ follows, so under this condition axial conduction does not alter the lens.
- The heating has the Bessel expansion used above.
- The focus is defined by the deflection of rays, through the small-angle ray equation and Snell's law.